**Projected roughness of a buried interface and its effect on mobility**

The program tests how far projection through a specimen of thickness \(t\) reduces the rms height \(\Delta\) of an isotropic random interface with correlation length \(\Lambda\). The retained share of the variance, \(F\), is asserted against explicit double averages and against simulated surfaces, for Gaussian and exponential correlation. Further assertions cover the edge width that holds the lost variance, the share of power kept in two wavelength bands, the effect of lateral blur and the scatter of short traces. The scattering-rate formula is compared with a direct sum over final states. For \(\Delta=0.4\) nm, \(\Lambda=1.5\) nm and \(t=20\) nm, the output shows projected heights of 0.143 nm (Gaussian) and 0.127 nm (exponential). Using these heights uncorrected, with the correlation length that a very long trace with no fitted line removed would show, raises the unscreened roughness-limited mobility by factors of 7.85 and 8.71. For exponential correlation, the projected spectrum multiplied by \(t\) brings the mobility within about 5% of the true-spectrum value; the program asserts agreement within 10%.

## Verification by program

```python
# Result under test: the mean edge position in a transmission image of a rough
# interface is the height averaged along the beam, so its rms is Delta*sqrt(F),
# with F < 1 set by the specimen thickness t and the in-plane height correlation.
# Delta: true rms height; Lam: correlation length; kappa = sqrt(2)/Lam.
# Gaussian correlation: exp(-r^2/Lam^2); exponential: exp(-kappa r).
# x runs along the image, y along the beam. Lengths are in nm unless SI is stated.
import numpy as np
from scipy import constants as sc
from scipy import fft as sfft
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import erf, i0e, i1e, k1, ai_zeros

Delta, Lam, t = 0.4, 1.5, 20.0
kappa = np.sqrt(2) / Lam
T, field_MV, n_cm2 = 300.0, 0.5, 5e12
mt, ml = 0.19, 0.916            # rough silicon masses, units of electron mass
eps_si, eps_ox = 11.7, 3.9      # rough relative permittivities
mu_phonon = 600.0               # round assumed phonon-limited mobility, cm2/Vs
lattice = 0.543                 # rough silicon lattice parameter, nm
view = 50.0                     # image length, nm


def keep_gauss(s):
    return np.sqrt(np.pi) * erf(s) / s - (1 - np.exp(-s * s)) / s**2


def keep_exp(p):
    return 2 * (p - 1 + np.exp(-p)) / p**2


# Variance retained: explicit double average over the specimen thickness
for thick in (1.0, 5.0, 20.0):
    y = (np.arange(1000) + 0.5) * thick / 1000
    d = np.abs(y[:, None] - y[None, :])
    assert abs(np.exp(-(d / Lam)**2).mean() / keep_gauss(thick / Lam) - 1) < 1e-3
    assert abs(np.exp(-kappa * d).mean() / keep_exp(kappa * thick) - 1) < 1e-3
FG, FE = keep_gauss(t / Lam), keep_exp(kappa * t)

# Attenuation of a single wave running along the beam
wave = 3.0
y = (np.arange(20000) + 0.5) * t / 20000 - t / 2
wave_left = abs(np.exp(2j * np.pi * y / wave).mean())
assert abs(wave_left - abs(np.sinc(t / wave))) < 1e-5


def projected_exp(q, thick):
    """Projected 1D spectrum for exponential correlation and unit variance."""
    qy = np.linspace(0, 40, 40001)
    filt = np.sinc(qy * thick / (2 * np.pi))**2
    return np.array([trapezoid(2 * np.pi * kappa * filt
                               / (kappa**2 + a * a + qy**2)**1.5, qy) / np.pi
                     for a in np.atleast_1d(q)])


def cut_exp(q):
    return 2 * kappa / (kappa**2 + q**2)


for q in (0.2, 2.0):
    ratio = projected_exp(q, 400.0)[0] / cut_exp(q)
    assert abs(ratio * 400 * np.sqrt(kappa**2 + q * q) / np.pi - 1) < 0.01
for x in (0.5, 2.0):
    direct = 2 * quad(lambda u: np.exp(-kappa * np.hypot(x, u)), 0, 60)[0]
    assert abs(direct / (2 * x * k1(kappa * x)) - 1) < 1e-6

# Random surfaces, cut into specimens of thickness t
rng = np.random.default_rng(7)
n, h, runs = 1024, 0.25, 8
per = int(round(t / h))
ns = n // per
dist = h * np.minimum(np.arange(n), n - np.arange(n))
r = np.hypot(dist[:, None], dist[None, :])
qx = 2 * np.pi * np.fft.rfftfreq(n, h)
low = (qx > 0.05) & (qx < 0.45)
high = (qx > 1.8) & (qx < 2.2)
sim = {}
gauss_median, gauss_windows = [], []
for name, corr in (("gauss", np.exp(-(r / Lam)**2)), ("exp", np.exp(-kappa * r))):
    amp = np.sqrt(np.clip(sfft.rfft2(corr).real, 0, None))
    var = []
    p_proj, p_cut = np.zeros(len(qx)), np.zeros(len(qx))
    for run in range(runs):
        surf = sfft.irfft2(sfft.rfft2(rng.standard_normal((n, n))) * amp, s=(n, n))
        parts = surf[:, :ns * per].reshape(n, ns, per)
        prof = parts.mean(axis=2)
        var.append(np.mean(prof**2))
        p_proj += (np.abs(np.fft.rfft(prof, axis=0))**2).mean(axis=1)
        p_cut += (np.abs(sfft.rfft(surf, axis=0))**2).mean(axis=1)
        if name == "gauss":
            gauss_median.append(np.mean(np.median(parts, axis=2)**2))
            w = int(view / h)
            cut = prof[:(n // w) * w].reshape(n // w, w, ns)
            gauss_windows.append((cut**2).mean(axis=1).ravel())
            if run == 0:
                # Projected composition image, then edge position and edge width
                dz, z0 = 0.05, -2.4
                levels = z0 + dz * (np.arange(96) + 0.5)
                first, second = np.full((n, ns), z0), np.full((n, ns), z0**2)
                heights = Delta * parts
                for z in levels:
                    frac = (heights > z).mean(axis=2)
                    first += frac * dz
                    second += 2 * z * frac * dz
                edge_rms = np.sqrt(np.mean(first**2))
                width_rms = np.sqrt(np.mean(second - first**2))
                assert np.max(np.abs(first - Delta * prof)) < 0.02
                step = lattice / 4
                stepped = (step * np.round(heights / step)).mean(axis=2)
                step_ratio = np.sqrt(np.mean(stepped**2)) / (Delta * np.sqrt(var[0]))
    sim[name] = (np.mean(var), p_proj, p_cut)
median_rms = Delta * np.sqrt(np.mean(gauss_median))
window_var = np.concatenate(gauss_windows)
assert abs(sim["gauss"][0] / FG - 1) < 0.05
assert abs(sim["exp"][0] / FE - 1) < 0.05
assert abs(width_rms / (Delta * np.sqrt(1 - FG)) - 1) < 0.03
recovered = np.hypot(edge_rms, width_rms)
assert abs(recovered / Delta - 1) < 0.03
assert median_rms < 0.5 * Delta

# Which image wavelengths lose most: simulated spectra against theory
band = {}
for label, sel in (("low", low), ("high", high)):
    g = sim["gauss"][1][sel].sum() / sim["gauss"][2][sel].sum()
    e = sim["exp"][1][sel].sum() / sim["exp"][2][sel].sum()
    theory = projected_exp(qx[sel], t).sum() / cut_exp(qx[sel]).sum()
    assert abs(g / FG - 1) < 0.10 and abs(e / theory - 1) < 0.10
    band[label] = (g, e, theory)

# Lateral blur and finite image length (Gaussian correlation)
volt = 200e3
energy = sc.e * volt
lam_e = sc.h / np.sqrt(2 * sc.m_e * energy
                       * (1 + energy / (2 * sc.m_e * sc.c**2))) * 1e9
blur = np.sqrt(lam_e * t)
blur_factor = (1 + 4 * blur**2 / Lam**2)**-0.25
weight = np.where(qx > 0, 2.0, 1.0) * sim["gauss"][1]
sim_blur = np.sqrt((weight * np.exp(-(qx * blur)**2)).sum() / weight.sum())
assert abs(sim_blur / blur_factor - 1) < 0.02
spread = np.sqrt(2 * keep_gauss(np.sqrt(2) * view / Lam))
# 20 percent tolerance: the spread is estimated from a few hundred windows
assert abs(window_var.std() / window_var.mean() / spread - 1) < 0.20

# Apparent correlation length of the projected exponential interface


def corr_projected(x):
    return 2 / t * quad(lambda u: (1 - u / t) * np.exp(-kappa * np.hypot(x, u)),
                        0, t, limit=200)[0]


x_e = brentq(lambda x: corr_projected(x) / corr_projected(0) - np.exp(-1), 0.1, 10)
Lam_app = np.sqrt(2) * x_e

# Golden-rule rate: explicit sum over final states, units hbar = m = force = 1
dk, eta = 0.01, 0.02
g1 = (np.arange(-200, 200) + 0.5) * dk
kx, ky = np.meshgrid(g1, g1, indexing="ij")
kk = np.hypot(kx, ky)
delta_e = np.exp(-0.5 * ((kk**2 - 1) / 2 / eta)**2) / (eta * np.sqrt(2 * np.pi))
s_sum = np.pi * np.exp(-((kx - 1)**2 + ky**2) / 4)
rate_sum = 2 * np.pi * (s_sum * (1 - kx / kk) * delta_e).sum() * dk**2 / (2 * np.pi)**2
rate_formula = np.pi * (i0e(0.5) - i1e(0.5))
assert abs(rate_sum / rate_formula - 1) < 0.01

# Roughness-limited mobility of the lowest silicon subband (SI inside)
m, kT = mt * sc.m_e, sc.k * T
force, n_s = sc.e * field_MV * 1e8, n_cm2 * 1e4
dos = 2 * m / (np.pi * sc.hbar**2)          # two spins, two valleys
chem = kT * np.log(np.expm1(n_s / (dos * kT)))
q_s = (sc.e**2 * dos * (1 - np.exp(-n_s / (dos * kT)))
       / (sc.epsilon_0 * (eps_si + eps_ox))) * 1e-9
node, wt = np.polynomial.legendre.leggauss(64)
theta, wt = np.pi * (node + 1) / 2, wt * np.pi / 2


def rate(k, spec, screened=False):
    """k in 1/nm, spec in nm^4; returns the momentum relaxation rate in 1/s."""
    q = 2 * np.atleast_1d(k)[:, None] * np.sin(theta / 2)
    eps = 1 + q_s / q if screened else 1.0
    ang = 2 * (spec(q) * 1e-36 / eps**2 * (1 - np.cos(theta)) * wt).sum(axis=1)
    return m * force**2 / (2 * np.pi * sc.hbar**3) * ang


def mobility(spec, screened=False):
    e = kT * np.linspace(1e-3, 22, 3000)
    k = np.sqrt(2 * m * e) / sc.hbar * 1e-9
    w = e / np.cosh((e - chem) / (2 * kT))**2
    tau = trapezoid(w / rate(k, spec, screened), e) / trapezoid(w, e)
    return sc.e * tau / m * 1e4


def spec_g(d, l):
    return lambda q: np.pi * (d * l)**2 * np.exp(-(q * l)**2 / 4)


def spec_e(d, l):
    return lambda q: np.pi * (d * l)**2 / (1 + (q * l)**2 / 2)**1.5


a = (0.4 * Lam)**2 / 2
closed = (m * force**2 / (2 * np.pi * sc.hbar**3) * 2 * np.pi**2
          * (Delta * Lam)**2 * 1e-36 * (i0e(a) - i1e(a)))
assert abs(rate(0.4, spec_g(Delta, Lam))[0] / closed - 1) < 1e-8
q_grid = np.linspace(0, 4, 81)
log_s = np.log(t * Delta**2 * projected_exp(q_grid, t))


def spec_fixed(q):
    return np.exp(np.interp(q, q_grid, log_s))


sg, se = Delta * np.sqrt(FG), Delta * np.sqrt(FE)
# Wavevector below which the false correlation length partly offsets the false height
true_e, naive_e = spec_e(Delta, Lam), spec_e(se, Lam_app)
g43 = (Lam_app / Lam)**(4 / 3)
q_cross = np.sqrt(2 * (g43 - 1) / (Lam_app**2 - g43 * Lam**2))
q_root = brentq(lambda q: naive_e(q) / true_e(q) - FE, 0.01, 20)
assert abs(q_cross / q_root - 1) < 1e-6
assert naive_e(0.5 * q_cross) / true_e(0.5 * q_cross) > FE
assert naive_e(2 * q_cross) / true_e(2 * q_cross) < FE
mob = {}
for scr in (False, True):
    mob[scr] = [mobility(s, scr) for s in
                (spec_g(Delta, Lam), spec_g(sg, Lam), true_e, naive_e, spec_fixed)]
    assert abs(mob[scr][4] / mob[scr][2] - 1) < 0.10
    assert mob[scr][3] / mob[scr][2] > 1.2
fix_g = np.sqrt(np.pi) * Lam / (t * FG)

# Higher subbands in a triangular well
zeros = -ai_zeros(3)[0]


def levels_of(mz):
    return zeros * (sc.hbar**2 * force**2 / (2 * mz * sc.m_e))**(1 / 3)


ladders = [(dos, e) for e in levels_of(ml)]
dos4 = 4 * np.sqrt(mt * ml) * sc.m_e / (np.pi * sc.hbar**2)
ladders += [(dos4, e) for e in levels_of(mt)]


def occupation(mu):
    return np.array([d * kT * np.logaddexp(0, (mu - e) / kT) for d, e in ladders])


mu_all = brentq(lambda v: occupation(v * sc.e).sum() / n_s - 1, -0.5, 1.0) * sc.e
ground = occupation(mu_all)[0] / n_s
well = (sc.hbar**2 / (2 * ml * sc.m_e * force))**(1 / 3) * 1e9


def total(mu):
    return 1 / (1 / mu + 1 / mu_phonon)


print(f"Input: Delta {Delta} nm, Lambda {Lam} nm, thickness {t} nm")
print(f"Input: T {T} K, field {field_MV} MV/cm, density {n_cm2:.1e} cm^-2")
print(f"Input: masses {mt}, {ml} m_e; permittivities {eps_si}, {eps_ox}")
print(f"Wave of {wave} nm along beam, amplitude kept: {wave_left:.4f}")
print(f"Variance kept F, Gaussian: {FG:.4f}, simulated {sim['gauss'][0]:.4f}")
print(f"Variance kept F, exponential: {FE:.4f}, simulated {sim['exp'][0]:.4f}")
for thick in (5.0, 10.0, 20.0, 40.0, 80.0):
    print(f"t {thick:4.0f} nm: projected rms Gaussian "
          f"{Delta * np.sqrt(keep_gauss(thick / Lam)):.3f} nm, exponential "
          f"{Delta * np.sqrt(keep_exp(kappa * thick)):.3f} nm")
print(f"Simulated image, Gaussian: edge position rms {edge_rms:.3f} nm")
print(f"Simulated image, Gaussian: edge width rms {width_rms:.3f} nm")
print(f"Simulated image: height from both together {recovered:.3f} nm")
for label, text in (("low", "0.05-0.45"), ("high", "1.8-2.2")):
    g, e, th = band[label]
    print(f"Projected/cut power, q {text} nm^-1: Gaussian sim {g:.3f}, "
          f"exponential sim {e:.3f}, theory {th:.3f}")
print(f"Exponential 1/e length: true {Lam / np.sqrt(2):.3f} nm, projected {x_e:.3f} nm")
print(f"Exponential apparent Lambda: {Lam_app:.3f} nm")
print(f"Exponential, crossover wavevector q_c: {q_cross:.3f} nm^-1")
for scr, text in ((False, "unscreened"), (True, "2D screened")):
    v = mob[scr]
    print(f"Mobility {text}, Gaussian: true {v[0]:.0f}, naive {v[1]:.0f} cm2/Vs, "
          f"ratio {v[1] / v[0]:.2f}")
    print(f"Mobility {text}, exponential: true {v[2]:.0f}, naive {v[3]:.0f} cm2/Vs, "
          f"ratio {v[3] / v[2]:.2f}")
    print(f"Mobility {text}, exponential, from t*S_p: {v[4]:.0f} cm2/Vs, "
          f"ratio {v[4] / v[2]:.3f}")
print(f"Gaussian, mobility ratio from t*S_p to true: {fix_g:.3f}")
print(f"Assumed phonon-limited mobility: {mu_phonon:.0f} cm2/Vs")
print(f"Total mobility, unscreened Gaussian: true {total(mob[False][0]):.0f}, "
      f"naive {total(mob[False][1]):.0f} cm2/Vs")
print(f"Half-level edge detection, Gaussian: rms {median_rms:.3f} nm")
print(f"Atomic step {step:.3f} nm: projected rms changes by factor {step_ratio:.4f}")
print(f"Electron wavelength at {volt / 1e3:.0f} kV: {lam_e * 1e3:.3f} pm")
print(f"Lateral blur sqrt(wavelength*t): {blur:.3f} nm, rms factor {blur_factor:.3f}")
print(f"Image length {view:.0f} nm: relative spread of variance {spread:.3f}")
print(f"Image length {view:.0f} nm: variance lost with image mean "
      f"{keep_gauss(view / Lam):.3f}")
print(f"2D screening wavevector: {q_s:.3f} nm^-1")
print(f"Fraction of electrons in lowest subband: {ground:.3f}")
print(f"Confinement length {well:.3f} nm, Delta/length {Delta / well:.3f}")
print("checks complete")
```

Output:

```
Input: Delta 0.4 nm, Lambda 1.5 nm, thickness 20.0 nm
Input: T 300.0 K, field 0.5 MV/cm, density 5.0e+12 cm^-2
Input: masses 0.19, 0.916 m_e; permittivities 11.7, 3.9
Wave of 3.0 nm along beam, amplitude kept: 0.0413
Variance kept F, Gaussian: 0.1273, simulated 0.1285
Variance kept F, exponential: 0.1004, simulated 0.1006
t    5 nm: projected rms Gaussian 0.266 nm, exponential 0.232 nm
t   10 nm: projected rms Gaussian 0.197 nm, exponential 0.174 nm
t   20 nm: projected rms Gaussian 0.143 nm, exponential 0.127 nm
t   40 nm: projected rms Gaussian 0.102 nm, exponential 0.091 nm
t   80 nm: projected rms Gaussian 0.073 nm, exponential 0.065 nm
Simulated image, Gaussian: edge position rms 0.140 nm
Simulated image, Gaussian: edge width rms 0.373 nm
Simulated image: height from both together 0.398 nm
Projected/cut power, q 0.05-0.45 nm^-1: Gaussian sim 0.126, exponential sim 0.149, theory 0.150
Projected/cut power, q 1.8-2.2 nm^-1: Gaussian sim 0.128, exponential sim 0.068, theory 0.069
Exponential 1/e length: true 1.061 nm, projected 1.730 nm
Exponential apparent Lambda: 2.447 nm
Exponential, crossover wavevector q_c: 1.051 nm^-1
Mobility unscreened, Gaussian: true 1585, naive 12449 cm2/Vs, ratio 7.85
Mobility unscreened, exponential: true 2579, naive 22474 cm2/Vs, ratio 8.71
Mobility unscreened, exponential, from t*S_p: 2708 cm2/Vs, ratio 1.050
Mobility 2D screened, Gaussian: true 9775, naive 76783 cm2/Vs, ratio 7.85
Mobility 2D screened, exponential: true 15837, naive 141718 cm2/Vs, ratio 8.95
Mobility 2D screened, exponential, from t*S_p: 16634 cm2/Vs, ratio 1.050
Gaussian, mobility ratio from t*S_p to true: 1.044
Assumed phonon-limited mobility: 600 cm2/Vs
Total mobility, unscreened Gaussian: true 435, naive 572 cm2/Vs
Half-level edge detection, Gaussian: rms 0.156 nm
Atomic step 0.136 nm: projected rms changes by factor 1.0001
Electron wavelength at 200 kV: 2.508 pm
Lateral blur sqrt(wavelength*t): 0.224 nm, rms factor 0.979
Image length 50 nm: relative spread of variance 0.273
Image length 50 nm: variance lost with image mean 0.052
2D screening wavevector: 1.297 nm^-1
Fraction of electrons in lowest subband: 0.701
Confinement length 0.940 nm, Delta/length 0.425
checks complete
```
